**The line under comment.** Carrier–carrier collisions that force a drifted Maxwellian on a non-degenerate gas change its mobility from e⟨τ⟩/m to e/(m⟨1/τ⟩).

**Conventions.** The gas is two-dimensional, with one isotropic mass m in every valley, and p is the momentum counted from the valley minimum. E = p²/(2m) is the energy, k_B T the thermal energy and x = E/(k_B T). A weak uniform force F acts along +x on each carrier; u is the drift velocity along F, e > 0 the elementary charge and μ = eu/F the mobility. Scattering by the lattice and by impurities is elastic and relaxes the current at the rate γ(E) = 1/τ(E). Carrier–carrier collisions conserve the total p. Sums Σ run over all states per unit area, and f₀ ∝ exp(−x) with Σ f₀ = n.

## Comment 1, at "⟨τ⟩": where the factor E comes from

**Problem.** Without carrier–carrier collisions, find the drift velocity to first order in F, and with it the meaning of the brackets in two dimensions.

**Solution.** Write the distribution as f₀ + f₁. The steady Boltzmann equation to first order is

F ∂f₀/∂pₓ = −f₁/τ.

Since ∂f₀/∂pₓ = −pₓ f₀/(m k_B T), the solution has the form

f₁ = f₀ pₓ g(E)/(k_B T), with g = Fτ/m.

The function g is a velocity that may differ from one energy to the next. The drift velocity is the mean of pₓ/m:

u = (1/n) Σ (pₓ/m) f₁ = Σ pₓ² f₀ g / (n m k_B T).

By equipartition Σ pₓ² f₀ = n m k_B T. Hence u = ⟨g⟩, where

⟨A⟩ = Σ pₓ² f₀ A / Σ pₓ² f₀.

In polar coordinates the angle integral of cos²φ cancels. What remains is p² · p dp, which is proportional to E dE, so that

⟨A⟩ = ∫₀^∞ x e^(−x) A dx.

The density of states is constant in two dimensions; the factor x stems from pₓ². The mobility is μ₀ = e⟨τ⟩/m.

In three dimensions the density of states adds a factor √x. The weight is then x^(3/2) e^(−x)/Γ(5/2).

## Comment 2, at "drifted Maxwellian": why the inverse time is averaged, and with which weight

**Problem.** Carrier–carrier collisions now dominate and fix the form of the distribution. Find the mobility.

**Solution.** A Maxwellian displaced by the momentum mu is, to first order in u,

f = f₀ (1 + pₓ u/(k_B T)).

This is the form of Comment 1 with g(E) = u at every energy. One number is left to find, and one equation suffices: the balance of total momentum. Multiply the Boltzmann equation by pₓ and sum over all states. The force term gives −nF after an integration by parts. The carrier–carrier term gives zero, because those collisions conserve the total p. The remaining term gives

nF = Σ pₓ f₁/τ = (u/(k_B T)) Σ pₓ² f₀/τ = n m u ⟨1/τ⟩.

Therefore

μ_h = e/(m⟨1/τ⟩).

The brackets are those of Comment 1, with the factor x in the weight. One factor pₓ comes from the momentum being counted, the other from the displacement of the Maxwellian.

The distinction matters. For τ ∝ E the mean over carriers, ∫ e^(−x)(1/x) dx, diverges at x = 0, whereas the momentum-weighted mean ∫ x e^(−x)(1/x) dx equals 1.

## Comment 3, at "reduction": the ratio and its bound

**Problem.** Show that μ_h never exceeds μ₀. Then evaluate μ_h/μ₀ for τ = τ₀ x^s.

**Solution.** The weight in the brackets is positive and normalised. The Cauchy–Schwarz inequality applied to √τ and 1/√τ gives

1 = ⟨√τ · 1/√τ⟩² ≤ ⟨τ⟩⟨1/τ⟩.

Hence μ_h/μ₀ = 1/(⟨τ⟩⟨1/τ⟩) ≤ 1, with equality if τ does not depend on energy.

For the power law in two dimensions, ⟨τ⟩ = τ₀ Γ(2+s) and ⟨1/τ⟩ = Γ(2−s)/τ₀. Both integrals converge for −2 < s < 2, and

μ_h/μ₀ = 1/(Γ(2+s) Γ(2−s)).

The ratio is even in s: a time that rises with energy and one that falls with the same power cost the same fraction of the mobility. Some values are:

| Dimension | s | μ_h/μ₀ | Value |
|---|---|---|---|
| 2 | 0 | 1 | 1 |
| 2 | ±1/2 | 8/(3π) | 0.849 |
| 2 | ±1 | 1/2 | 0.500 |
| 3 | −1/2 | 9π/32 | 0.884 |
| 3 | 3/2 | 3π/32 | 0.295 |

The last two rows use the three-dimensional weight, for which the ratio is Γ(5/2)²/(Γ(5/2+s) Γ(5/2−s)). Comment 5 derives s for two scattering mechanisms in two dimensions.

## Comment 4, at "conserve momentum": how such collisions can lower a mobility

**Problem.** Let carrier–carrier collisions pull g(E) towards the common drift u at a rate ν that is independent of energy. Find the mobility for any ν, check both limits, and show which carriers hand momentum to which.

**Solution.** In this model the Boltzmann equation, divided by the common factor pₓ f₀/(k_B T), reads

F/m = γg + ν(g − u).

Momentum is conserved because ⟨g − u⟩ = 0. Solving for g gives

g = (F/m + νu)/(γ + ν).

Take two averages: ⟨g⟩ = u, and ⟨γg⟩ = F/m from the balance. Their quotient removes the unknown bracket F/m + νu:

μ(ν) = (e/m) ⟨1/(γ+ν)⟩ / ⟨γ/(γ+ν)⟩.

For ν → 0 the denominator tends to 1 and μ tends to e⟨τ⟩/m. For ν → ∞, multiply numerator and denominator by ν; then μ tends to e/(m⟨γ⟩), in agreement with Comment 2.

Between the limits μ never rises with ν. To see this, set w = 1/(γ+ν) and [A] = ⟨wA⟩/⟨w⟩, so that μ = e/(m[γ]). Differentiation with dw/dν = −w² gives

d[γ]/dν = −([γw] − [γ][w]).

The bracket on the right is the covariance of γ and w. Since w falls when γ rises, the covariance is not positive, and [γ] cannot fall.

The expression for g also answers the last question. It falls with γ and averages to u, so g lies above u where the loss rate is small and below u where it is large. Carriers with a small loss rate thus hold more momentum along F than the Maxwellian displaced by mu gives them at the same energy, and carriers with a large loss rate hold less. The mutual collisions carry the excess from the first group to the second, which passes it to the lattice and the impurities at a higher rate. The collisions lose no momentum themselves; they deliver it to the energies where it is lost faster.

One more gap closes here. For ν → ∞ the deviation g − u vanishes, but the exchange does not:

ν(g − u) = F/m − γg → u(⟨γ⟩ − γ).

This finite term is why the Boltzmann equation cannot be solved energy by energy with g = u. In the summed balance of Comment 2 the term cancels.

## Comment 5, at "τ ∝ E^s": the exponents in a monolayer

**Problem.** Find γ(E) for (a) longitudinal acoustic phonons with deformation potential D, and (b) random unit charges of areal density N_i in the plane of the carriers. Treat the phonons as elastic scatterers in equipartition. The charges sit in a uniform medium of relative permittivity κ, and screening by the carriers is left out.

**Solution.** Let V_q be the Fourier coefficient of the potential on an area A. Spin and valley are kept in a collision, so the density of final states is m/(2πħ²) per area. Fermi's golden rule with the factor 1 − cos θ gives

γ = (m/ħ³) · mean over θ of (1 − cos θ) A⟨|V_q|²⟩, with q² = 2k²(1 − cos θ).

(a) A layer with longitudinal stiffness C₂ (energy per area C₂Δ²/2 for a strain Δ) has ⟨|Δ_q|²⟩ = k_B T/(A C₂) by equipartition. With V_q = DΔ_q the strength does not depend on q, and the mean of 1 − cos θ is 1:

1/τ_a = D² m k_B T/(ħ³ C₂).

No energy appears, so s = 0. By Comment 3, carrier–carrier collisions leave this phonon-limited mobility unchanged.

(b) One charge contributes e²/(2ε₀κqA) to V_q, and random positions make the squares of the N_i A charges add: A⟨|V_q|²⟩ = N_i (e²/(2ε₀κq))². The factor 1 − cos θ cancels against q², which leaves 1/(2k²) = ħ²/(4mE). Then

γ_i(E) = N_i e⁴/(16 ε₀² κ² ħ E).

The mass has dropped out and s = 1. The charge-limited mobility is halved by dominant carrier–carrier collisions.

## Comment 6, at "1/τ": both mechanisms together

**Problem.** Add the rates of Comment 5 and find μ(ν) in closed form.

**Solution.** Let τ_i be the impurity time at E = k_B T, and set r = τ_a/τ_i. Then

γ = (1/τ_a)(1 + r/x).

The hydrodynamic limit needs ⟨1⟩ = 1 and ⟨1/x⟩ = 1:

μ_h = (e/m)/(1/τ_a + 1/τ_i) = (eτ_a/m)/(1 + r).

The opposite limit needs ⟨τ⟩ = τ_a G(r), where

G(a) = ∫₀^∞ x² e^(−x)/(x + a) dx.

Writing x²/(x+a) = x − a + a²/(x+a) gives

G(a) = 1 − a + a² e^a E₁(a), with E₁(a) = ∫_a^∞ (e^(−t)/t) dt.

Hence μ₀ = (eτ_a/m) G(r), and the reduction is

μ_h/μ₀ = 1/((1 + r) G(r)).

It tends to 1 for r → 0. For r → ∞ it tends to 1/2, because G(r) then approaches 2/r.

For finite ν set y = ντ_a and a = r/(1 + y). The first average of Comment 4 becomes

⟨1/(γ+ν)⟩ = τ_a G(a)/(1 + y).

The second average is 1 minus ν times the first. Therefore

μ(ν) = (eτ_a/m) G(a)/(1 + y − yG(a)).

At y = 0 this is μ₀. For y → ∞, G(a) ≈ 1 − a and the denominator tends to 1 + r, which returns μ_h.

## Comment 7, at "in MoS₂": the monolayer in numbers

**Problem.** A model MoS₂ monolayer at 300 K holds n = 10¹¹ cm⁻² electrons. Assumed parameters are m = 0.5 mₑ, a spin and valley degeneracy of 4, D = 5 eV, κ = 10 and N_i = 10¹¹ cm⁻². Find the mobility without carrier–carrier collisions, with dominant ones, and for the assumed rates ν = 2 × 10¹³ s⁻¹ and 2 × 10¹⁴ s⁻¹. Then find the impurity density that e⟨τ⟩/m would assign to the hydrodynamic mobility.

**Solution.** *Degeneracy.* In two dimensions n = N₂ ln(1 + e^η), where η is the Fermi level above the band edge in units of k_B T and N₂ is the degeneracy times m k_B T/(2πħ²). Here N₂ = 1.08 × 10¹³ cm⁻². The occupation at the band edge is 1 − exp(−n/N₂) = 0.00922. It lies below one hundredth, so Maxwell–Boltzmann statistics is used.

*Stiffness.* The compiled bulk values are C₁₁ = 238 GPa (Enrique Guerrero 2021) and c = 12.294 Å (arXiv:1605.07067). The repeat c of the 2H crystal contains two layers. The monolayer is assumed to keep the stiffness of one bulk layer:

C₂ = C₁₁c/2 = 146 J/m².

*Times.* Comment 5 gives

τ_a = 0.142 ps, τ_i = 0.0831 ps, r = 1.70.

*Mobilities.* With G(r) = 0.480, Comment 6 gives:

| Carrier–carrier rate ν | μ in cm²/(V s) | μ/μ₀ |
|---|---|---|
| 0 | 240 | 1 |
| 2 × 10¹³ s⁻¹ | 219 | 0.915 |
| 2 × 10¹⁴ s⁻¹ | 197 | 0.820 |
| ν → ∞ | 184 | 0.770 |

The reduction lies between the factor 1 of phonons alone and the factor 1/2 of charges alone.

*Weak force.* In a field of 1000 V/cm the largest drift velocity of the table is 0.0251 times √(k_B T/m). This ratio is the small parameter of the expansion in Comment 2.

*Inferred impurities.* Insert μ_h into μ₀ = (eτ_a/m)G(r′) with τ_a kept. The condition is G(r′) = 1/(1 + r). Because G falls steadily with its argument, there is one solution, r′ = 2.84. It corresponds to an impurity density of

N_i r′/r = 1.67 × 10¹¹ cm⁻²,

which is 1.67 times the density in the model. If carrier–carrier collisions dominate, the formula e⟨τ⟩/m books their redistribution of momentum as additional charged impurities.